\section*{Uniform pseudomagnetic field from triaxial strain in monolayer graphene}

\subsection*{1. Premises and conventions}

\begin{itemize}
\item Electrons have charge $-e$ with $e>0$. Spin is omitted. Fields are positive along $+z$.
\item The lattice is a honeycomb with bond length $a$ and the $x$ axis along a zigzag direction. The vectors from an A site to its B neighbours are
\begin{equation}
\boldsymbol\delta_{1}=a\left(\tfrac{\sqrt3}{2},-\tfrac12\right),\quad
\boldsymbol\delta_{2}=a\left(-\tfrac{\sqrt3}{2},-\tfrac12\right),\quad
\boldsymbol\delta_{3}=a(0,1).
\label{bonds}
\end{equation}
\item Each site has one orbital of energy zero. Nearest neighbours are coupled by $-t_j$, where $t_j=t>0$ without strain. The hopping depends on the bond length $d$ alone, with
\begin{equation}
\beta=-\frac{a}{t}\left.\frac{dt}{dd}\right|_{d=a}>0 .
\label{beta}
\end{equation}
\item Both sublattices follow one smooth in-plane displacement $\mathbf u(\mathbf r)$. The coordinate $\mathbf r$ labels positions in the undeformed lattice.
\item Strain and wave envelopes vary slowly on the scale $a$, and strain does not mix the valleys. We keep terms of first order in strain without gradients, and of first order in the envelope gradient without strain.
\end{itemize}

The displacement is
\begin{equation}
\mathbf u=c\,(2xy,\;x^2-y^2),
\label{u}
\end{equation}
where $c$ is an inverse length. In polar coordinates its radial part is $u_r=c\,r^2(\sin2\theta\cos\theta+\cos2\theta\sin\theta)=c\,r^2\sin3\theta$. It therefore pulls outward along three directions $120^\circ$ apart, which is why the strain is called triaxial.

\subsection*{2. Change of the hopping}

To first order, strain changes the bond vector $\boldsymbol\delta_j$ by $(\boldsymbol\delta_j\cdot\nabla)\mathbf u$. The length changes by the projection of this vector on the bond. The antisymmetric part of $\partial_k u_l$ drops out of the projection, so with $\varepsilon_{kl}=\tfrac12(\partial_k u_l+\partial_l u_k)$
\begin{equation}
\delta d_j=\frac{\boldsymbol\delta_j\cdot\varepsilon\,\boldsymbol\delta_j}{a},\qquad
\delta t_j=-\beta t\,\frac{\boldsymbol\delta_j\cdot\varepsilon\,\boldsymbol\delta_j}{a^2}.
\label{dt}
\end{equation}
Inserting \eqref{bonds} gives
\begin{equation}
\begin{aligned}
\delta t_{1}&=-\beta t\left(\tfrac34\varepsilon_{xx}+\tfrac14\varepsilon_{yy}-\tfrac{\sqrt3}{2}\varepsilon_{xy}\right),\\
\delta t_{2}&=-\beta t\left(\tfrac34\varepsilon_{xx}+\tfrac14\varepsilon_{yy}+\tfrac{\sqrt3}{2}\varepsilon_{xy}\right),\\
\delta t_3&=-\beta t\,\varepsilon_{yy}.
\end{aligned}
\label{dt3}
\end{equation}

\subsection*{3. Envelope equation in each valley}

The valleys $\xi=\pm1$ lie at $\mathbf K_\xi=\xi\,(4\pi/(3\sqrt3a),0)$. The bond phases are
\begin{equation}
e^{i\mathbf K_\xi\cdot\boldsymbol\delta_1}=e^{2\pi i\xi/3},\quad
e^{i\mathbf K_\xi\cdot\boldsymbol\delta_2}=e^{-2\pi i\xi/3},\quad
e^{i\mathbf K_\xi\cdot\boldsymbol\delta_3}=1 .
\label{phases}
\end{equation}
Write the amplitudes as $\psi_{A,B}(\mathbf r)=e^{i\mathbf K_\xi\cdot\mathbf r}F_{A,B}(\mathbf r)$. The tight-binding equation on an A site becomes
\begin{equation}
EF_A(\mathbf r)=-\sum_j(t+\delta t_j)\,e^{i\mathbf K_\xi\cdot\boldsymbol\delta_j}F_B(\mathbf r+\boldsymbol\delta_j).
\label{tb}
\end{equation}
Expand $F_B(\mathbf r+\boldsymbol\delta_j)=F_B+\boldsymbol\delta_j\cdot\nabla F_B+\dots$ and collect three terms.

\emph{Zeroth order.} The phases sum to $2\cos(2\pi/3)+1=0$, so this term vanishes.

\emph{Gradient term.} From \eqref{bonds} and \eqref{phases},
\begin{equation}
\sum_j e^{i\mathbf K_\xi\cdot\boldsymbol\delta_j}\boldsymbol\delta_j=\frac{3a}{2}(i\xi,\,1).
\label{grad}
\end{equation}
With $\mathbf p=-i\hbar\nabla$ the contribution to the right-hand side of \eqref{tb} is
\begin{equation}
-\frac{3ta}{2}(i\xi\partial_x+\partial_y)F_B=v(\xi p_x-ip_y)F_B,\qquad v=\frac{3ta}{2\hbar}.
\label{v}
\end{equation}

\emph{Strain term.} From \eqref{dt3} and \eqref{phases},
\begin{equation}
-\sum_j\delta t_j\,e^{i\mathbf K_\xi\cdot\boldsymbol\delta_j}
=-\frac{3\beta t}{4}\left[(\varepsilon_{xx}-\varepsilon_{yy})+2i\xi\varepsilon_{xy}\right].
\label{strain}
\end{equation}

\subsection*{4. Pseudovector potential}

For charge $-e$ a vector potential replaces $\mathbf p$ by $\mathbf p$ plus $e$ times that potential. We therefore seek a real $\mathbf A$ such that \eqref{v} and \eqref{strain} combine into
\begin{equation}
EF_A=v\pi_\xi F_B,\qquad \pi_\xi=\xi\Pi_x-i\Pi_y,\qquad \boldsymbol\Pi=\mathbf p+\xi e\mathbf A .
\label{pi}
\end{equation}
Since $\xi^2=1$, the part containing $\mathbf A$ is $ve(A_x-i\xi A_y)$. Equating it to \eqref{strain} and using $v=3ta/(2\hbar)$ gives
\begin{equation}
\mathbf A=\frac{\hbar\beta}{2ea}\left(-(\varepsilon_{xx}-\varepsilon_{yy}),\;2\varepsilon_{xy}\right).
\label{A}
\end{equation}
The equation on a B site has complex-conjugate phases and displacements $-\boldsymbol\delta_j$. To the order kept it is the adjoint relation, $EF_B=v\pi_\xi^\dagger F_A$.

The potential felt in valley $\xi$ is $\xi\mathbf A$, so the field there is $\xi B_s$ with $B_s=\partial_xA_y-\partial_yA_x$. The two valleys feel opposite fields.

\subsection*{5. The field is uniform}

The displacement \eqref{u} has
\begin{equation}
\varepsilon_{xx}=2cy,\qquad \varepsilon_{yy}=-2cy,\qquad \varepsilon_{xy}=2cx .
\label{eps}
\end{equation}
Insertion in \eqref{A} gives
\begin{equation}
\mathbf A=\frac{2\hbar\beta c}{ea}(-y,\,x),\qquad
B_s=\frac{4\hbar\beta c}{ea}.
\label{B}
\end{equation}
$B_s$ does not depend on position. Its sign is that of $c$.

The strain itself is not uniform. The matrix $\varepsilon$ has trace zero and determinant $-4c^2r^2$, so its principal values are $\pm2|c|r$. By \eqref{dt} the hopping then obeys $|\delta t_j|/t\le2\beta|c|r$, and the first-order treatment requires this bound to be small throughout the strained region.

\subsection*{6. Landau levels}

Take $c>0$, hence $B_s>0$, on the unbounded plane. The components of $\boldsymbol\Pi$ satisfy
\begin{equation}
[\Pi_x,\Pi_y]=-i\hbar\,\xi e(\partial_xA_y-\partial_yA_x)=-i\hbar\,\xi eB_s .
\label{comm}
\end{equation}
Therefore
\begin{equation}
[\pi_\xi,\pi_\xi^\dagger]=2i\xi[\Pi_x,\Pi_y]=2\hbar eB_s .
\label{ladder}
\end{equation}
One factor $\xi$ comes from the valley form of $\pi_\xi$, the other from the valley-odd field, and their product is 1. Hence $b=\pi_\xi/\sqrt{2\hbar eB_s}$ obeys $[b,b^\dagger]=1$ in both valleys.

\emph{Nonzero energies.} Eliminating $F_A$ from the pair of envelope equations gives
\begin{equation}
2\hbar eB_s\,b^\dagger b\,F_B=\frac{E^2}{v^2}F_B .
\label{sq}
\end{equation}
$F_B$ cannot vanish here, because $EF_A=v\pi_\xi F_B$ would then make $F_A$ vanish too. The number operator $b^\dagger b$ has eigenvalues $0,1,2,\dots$, so $E^2=2\hbar eB_sv^2N$ with $N\ge1$. Both signs of $E$ occur. Let $\varphi_0$ be a normalised state with $b\varphi_0=0$, and let $\varphi_N=(b^\dagger)^N\varphi_0/\sqrt{N!}$. Since $b\varphi_N=\sqrt N\varphi_{N-1}$ and $b^\dagger\varphi_{N-1}=\sqrt N\varphi_N$, the states
\begin{equation}
(F_A,F_B)=\frac{1}{\sqrt2}(\varphi_{N-1},\,\pm\varphi_N)
\label{states}
\end{equation}
solve both envelope equations with $E=\pm v\sqrt{2\hbar eB_sN}$.

\emph{Zero energy.} Now $\pi_\xi F_B=0$ and $\pi_\xi^\dagger F_A=0$ separately. For normalisable $F_A$, \eqref{ladder} gives
\begin{equation}
\|\pi_\xi^\dagger F_A\|^2=\|\pi_\xi F_A\|^2+2\hbar eB_s\|F_A\|^2,
\label{norm}
\end{equation}
so $F_A=0$. For $F_B$, define $\ell=\sqrt{\hbar/(eB_s)}$. With $\mathbf A=\tfrac12B_s(-y,x)$,
\begin{equation}
\pi_\xi=-i\xi\hbar\left[\partial_x-i\xi\partial_y+\frac{x-i\xi y}{2\ell^2}\right].
\label{pixi}
\end{equation}
The operator $\partial_x-i\xi\partial_y$ annihilates every power of $x-i\xi y$. Acting on $e^{-r^2/4\ell^2}$, it multiplies it by $-(x-i\xi y)/(2\ell^2)$, which cancels the last term. Normalisable solutions are thus
\begin{equation}
F_A=0,\qquad F_B\propto(x-i\xi y)^m e^{-r^2/4\ell^2},\qquad m=0,1,2,\dots
\label{zero}
\end{equation}
They supply the states $\varphi_0$ used above. The zero level lies on sublattice B in both valleys.

For $c<0$ the commutator \eqref{ladder} is negative, so $\pi_\xi$ and $\pi_\xi^\dagger$ exchange roles. The zero level then lies on sublattice A in both valleys. For either sign of $c$ the levels are
\begin{equation}
E_n=\operatorname{sgn}(n)\,v\sqrt{2\hbar e|B_s||n|}
=\operatorname{sgn}(n)\,3t\sqrt{2\beta a|c||n|},\qquad n=0,\pm1,\pm2,\dots
\label{levels}
\end{equation}
with $\operatorname{sgn}(0)=0$. The second form follows from \eqref{v} and \eqref{B}.

\subsection*{7. Illustration: a nanobubble on Pt(111)}

Consider a model graphene nanobubble on Pt(111) with a given pseudomagnetic field $B_s=$ 300 T. The in-plane displacement \eqref{u} is assumed to hold within a radius $R=$ 5 nm. Electronic coupling to the metal and the height profile of the bubble are left out of the model. The assumed lattice parameters are $a=$ 0.14 nm, $t=$ 3 eV and $\beta=$ 3.

\emph{Strain.} Equation \eqref{B} gives
\begin{equation}
c=\frac{eaB_s}{4\hbar\beta},
\label{c}
\end{equation}
which is 0.00532 nm$^{-1}$. The principal strain at the edge has magnitude $2cR=$ 5.32 percent. The hopping changes by at most a fraction $2\beta cR=$ 0.160 of $t$, to first order.

\emph{Length.} The magnetic length is $\ell=$ 1.48 nm, which is smaller than $R$. The density of the $m=0$ state in \eqref{zero} is proportional to $e^{-r^2/2\ell^2}$. Its weight within $R$ is
\begin{equation}
P=\frac{\int_0^R e^{-r^2/2\ell^2}\,r\,dr}{\int_0^\infty e^{-r^2/2\ell^2}\,r\,dr}=1-e^{-R^2/2\ell^2},
\label{P}
\end{equation}
or 99.7 percent for the plane with uniform field.

\emph{Energies.} The velocity is $v=$ 957 km/s. On the unbounded plane with this field, \eqref{levels} gives $E_0=0$, $E_{\pm1}=\pm$0.601 eV and $E_{\pm2}=\pm$0.851 eV in the model.